# Why low calcium 3d states exaggerate oxygen deshielding: verification in Python

```python
# Result under test: paramagnetic shielding of an oxygen nucleus with six
# calcium neighbours, in a model of O 2p and empty Ca 3d orbitals,
#   sigma_p = -4 alpha^2 <r^-3> (1 - lam) T^2 / (Delta^2 + 4 T^2)^(3/2),
# and its consequence that too low 3d levels exaggerate the deshielding and
# can move the slope of computed shielding against true shift away from -1.
# Delta: d-p separation; t_sigma, t_pi: p-d couplings; T: total coupling;
# lam: angular momentum of the d combinations; alpha: fine-structure constant.
# A PBE calculation on Ca(OH)2 tests the causal role of the Ca 3d levels.
import numpy as np
from scipy.linalg import eigh, block_diag
from scipy.constants import physical_constants, fine_structure, angstrom
from pyscf import gto, dft, lib

lib.num_threads(1)
HARTREE = physical_constants['Hartree energy in eV'][0]
BOHR = physical_constants['Bohr radius'][0] / angstrom
ALPHA2 = fine_structure**2
PPM = 1e6

# ---------- model: 3 p orbitals on O, 5 d orbitals on each of 6 Ca ----------
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1
l_vec = -1j * levi                      # l_vec[k] acts on Cartesian vectors
root2, root6 = np.sqrt(2), np.sqrt(6)
d_tensors = [np.diag([-1, -1, 2]) / root6, np.diag([1, -1, 0]) / root2]
for i, j in [(0, 1), (0, 2), (1, 2)]:
    q = np.zeros((3, 3))
    q[i, j] = q[j, i] = 1 / root2
    d_tensors.append(q)
l_d = np.array([[[np.trace(a @ (l @ b + b @ l.T)) for b in d_tensors]
                 for a in d_tensors] for l in l_vec])
l_total = np.array([block_diag(l_vec[k], *[l_d[k]] * 6) for k in range(3)])
l_oxygen = np.zeros_like(l_total)
l_oxygen[:, :3, :3] = l_vec
directions = np.vstack([np.eye(3), -np.eye(3)])


def diagonalize(delta, ts, tp):
    h = np.diag(np.r_[np.zeros(3), np.full(30, float(delta))])
    for site, n in enumerate(directions):
        for a, q in enumerate(d_tensors):
            nqn = n @ q @ n
            col = ts * np.sqrt(1.5) * nqn * n + tp * root2 * (q @ n - nqn * n)
            idx = 3 + 5 * site + a
            h[:3, idx] = h[idx, :3] = col
    return np.linalg.eigh(h)


def model_sum(delta, ts, tp, inv_r3):
    """Sum over states; energies in eV, inv_r3 in 1/angstrom^3, result ppm."""
    e, c = diagonalize(delta, ts, tp)
    occ, vir = c[:, :3], c[:, 3:]
    gaps = (e[3:, None] - e[None, :3]) / HARTREE
    total = 0.0
    for k in range(3):
        nuc = vir.T @ l_oxygen[k] @ occ
        mag = vir.T @ l_total[k] @ occ
        total += np.sum((nuc.conj() * mag).real / gaps)
    return -2 * ALPHA2 * inv_r3 * BOHR**3 * total / 3 * PPM


def coupling_and_lambda(ts, tp):
    t2 = 2 * ts**2 + 4 * tp**2
    return np.sqrt(t2), (4 * np.sqrt(3) * ts * tp + 2 * tp**2) / t2


def model_formula(delta, ts, tp, inv_r3):
    t, lam = coupling_and_lambda(ts, tp)
    energy = np.sqrt(delta**2 + 4 * t**2)
    return (-4 * ALPHA2 * inv_r3 * BOHR**3 * (1 - lam)
            * t**2 / energy**3 * HARTREE * PPM)


delta_true, gap_error, ts, tp, inv_r3 = 9.0, 1.0, -1.0, 0.45, 30.0
delta_low = delta_true - gap_error
for test in [(9, -1, .45), (8, -1, .45), (3, -1.4, .2), (5, .7, .6)]:
    assert np.isclose(model_sum(*test, inv_r3),
                      model_formula(*test, inv_r3), rtol=1e-9)

# Karplus-Pople form from the bond-order matrix and one excitation energy
T, lam = coupling_and_lambda(ts, tp)
active_true = np.hypot(delta_true, 2 * T)
active_low = np.hypot(delta_low, 2 * T)
levels, vectors = diagonalize(delta_true, ts, tp)
bond = 2 * vectors[:, :3] @ vectors[:, :3].T
q_bond = np.mean([(np.trace(bond @ lo @ lt) / 2
                   - np.trace(bond @ lo @ bond @ lt) / 4).real
                  for lo, lt in zip(l_oxygen, l_total)])
kp = -2 * ALPHA2 * inv_r3 * BOHR**3 * q_bond * HARTREE / active_true * PPM
sigma_true = model_sum(delta_true, ts, tp, inv_r3)
sigma_low = model_sum(delta_low, ts, tp, inv_r3)
assert np.isclose(kp, sigma_true, rtol=1e-9)
denominator_only = sigma_true * active_true / active_low
assert sigma_low < denominator_only < sigma_true

step = 1e-3
sensitivity = -(np.log(-model_sum(delta_true + step, ts, tp, inv_r3))
                - np.log(-model_sum(delta_true - step, ts, tp, inv_r3))
                ) / (np.log(delta_true + step) - np.log(delta_true - step))
assert np.isclose(sensitivity, 3 * delta_true**2 / active_true**2, rtol=1e-5)
# The exponent falls below one for strong mixing, Delta^2 < 2 T^2.
strong = [np.log(-model_sum(x, ts, tp, inv_r3)) for x in (1.999, 2.001)]
strong_exponent = -(strong[1] - strong[0]) / np.log(2.001 / 1.999)
assert strong_exponent < 1

print('MODEL OXYGEN SITE')
print(f'true d-p separation: {delta_true:.2f} eV')
print(f'too low d-p separation: {delta_low:.2f} eV')
print(f'sigma coupling: {ts:.2f} eV; pi coupling: {tp:.2f} eV')
print(f'inverse-cube radius: {inv_r3:.1f} 1/angstrom^3')
print(f'total coupling T: {T:.4f} eV; lambda: {lam:.4f}')
print(f'lowest gap, true separation: {levels[3]-levels[2]:.4f} eV')
print(f'active energy, true: {active_true:.4f} eV; low: {active_low:.4f} eV')
print(f'angular factor q: {q_bond:.5f}')
print(f'paramagnetic shielding, true separation: {sigma_true:.2f} ppm')
print(f'same, denominator alone changed: {denominator_only:.2f} ppm')
print(f'same, full effect of low d levels: {sigma_low:.2f} ppm')
print(f'oxygen shielding error: {sigma_low-sigma_true:.2f} ppm')
print(f'sensitivity exponent at true separation: {sensitivity:.4f}')
print(f'sensitivity exponent at 2 eV separation: {strong_exponent:.4f}')


# ---------- regression of computed shielding against true shift ----------
def slope(true_shielding, computed):
    return np.polyfit(-np.array(true_shielding), computed, 1)[0]


ratio = delta_true / delta_low
# Fixed numerator: varying strength and varying gap.
strength = np.linspace(500., 1500., 6)
fixed_strength_slope = slope(-strength / delta_true, -strength / delta_low)
near_gaps = np.linspace(delta_true - .05, delta_true + .05, 7)
fixed_gap_slope = slope(-1000 / near_gaps, -1000 / (near_gaps - gap_error))
assert np.isclose(fixed_strength_slope, -ratio, rtol=1e-9)
assert np.isclose(fixed_gap_slope, -ratio**2, rtol=1e-3)
# Weak p-d mixing: data from diagonalization, expected powers three and four.
weak = np.linspace(.02, .05, 6)
weak_strength_slope = slope(
    [model_sum(delta_true, s * ts, s * tp, inv_r3) for s in weak],
    [model_sum(delta_low, s * ts, s * tp, inv_r3) for s in weak])
weak_gap_slope = slope(
    [model_sum(x, .05 * ts, .05 * tp, inv_r3) for x in near_gaps],
    [model_sum(x - gap_error, .05 * ts, .05 * tp, inv_r3) for x in near_gaps])
assert np.isclose(weak_strength_slope, -ratio**3, rtol=3e-3)
assert np.isclose(weak_gap_slope, -ratio**4, rtol=3e-3)
# Finite mixing and errors confined to a single compound.
scales = np.linspace(.5, 1., 6)
series_true = np.array([model_sum(delta_true, s * ts, s * tp, inv_r3)
                        for s in scales])
series_low = np.array([model_sum(delta_low, s * ts, s * tp, inv_r3)
                       for s in scales])
all_slope = slope(series_true, series_low)
last_only, first_only = series_true.copy(), series_true.copy()
last_only[-1], first_only[0] = series_low[-1], series_low[0]
last_slope = slope(series_true, last_only)
first_slope = slope(series_true, first_only)
constant_slope = slope(series_true, series_true - 20)
assert all_slope < -1 and last_slope < -1 < first_slope
assert np.isclose(constant_slope, -1)

print('REGRESSION SLOPES, computed shielding against true shift')
print(f'gap ratio k: {ratio:.4f}')
print(f'fixed numerator, strength varies: {fixed_strength_slope:.4f}')
print(f'fixed numerator, gap varies: {fixed_gap_slope:.4f}')
print(f'weak mixing, coupling varies: {weak_strength_slope:.4f}')
print(f'weak mixing, gap varies: {weak_gap_slope:.4f}')
print(f'coupling scale range: {scales[0]:.2f} to {scales[-1]:.2f}')
print('true series (ppm):', ' '.join(f'{x:.2f}' for x in series_true))
print('low-d series (ppm):', ' '.join(f'{x:.2f}' for x in series_low))
print(f'finite mixing, all gaps too small: {all_slope:.4f}')
print(f'only most deshielded compound wrong: {last_slope:.4f}')
print(f'only least deshielded compound wrong: {first_slope:.4f}')
print(f'constant shielding error: {constant_slope:.4f}')

# ---------- PBE test: raise only the Ca 3d orbitals in linear Ca(OH)2 -------
ca_o, o_h = 2.00, 0.95
basis = {'Ca': 'def2-tzvp', 'O': 'def2-tzvp', 'H': 'def2-svp'}
ion = gto.M(atom='Ca 0 0 0', charge=2, basis={'Ca': 'def2-tzvp'}, verbose=0)
ion_mf = dft.RKS(ion, xc='pbe').density_fit()
ion_mf.grids.level = 1
ion_mf.kernel()
assert ion_mf.converged
d_index = [i for i, lab in enumerate(ion.ao_labels(fmt=None))
           if 'd' in lab[2]]
block = np.ix_(d_index, d_index)
d_vectors = eigh(ion_mf.get_fock()[block], ion.intor('int1e_ovlp')[block])[1]

mol = gto.M(atom=[['Ca', (0, 0, 0)], ['O', (0, 0, ca_o)],
                  ['O', (0, 0, -ca_o)], ['H', (0, 0, ca_o + o_h)],
                  ['H', (0, 0, -ca_o - o_h)]], basis=basis, verbose=0)
overlap = mol.intor('int1e_ovlp')
d_orbitals = np.zeros((mol.nao, 5))
d_orbitals[d_index] = d_vectors[:, :5]
d_dual = overlap @ d_orbitals
oxygen = mol.atom_coord(1)
separation = mol.atom_coord(0) - oxygen

# Quadrature matrices of r x grad and (r x grad)/r^3 about the oxygen nucleus
grid = dft.gen_grid.Grids(mol)
grid.level = 3
grid.build()
ao = mol.eval_gto('GTOval_sph_deriv1', grid.coords)
r = grid.coords - oxygen
r3 = np.linalg.norm(r, axis=1)**3
rotation, nuclear = [], []
for i, j in [(1, 2), (2, 0), (0, 1)]:
    turned = r[:, i, None] * ao[1 + j] - r[:, j, None] * ao[1 + i]
    turned *= grid.weights[:, None]
    m = ao[0].T @ turned
    rotation.append((m - m.T) / 2)
    m = ao[0].T @ (turned / r3[:, None])
    nuclear.append((m - m.T) / 2)
del ao, turned
position = mol.intor('int1e_r')
r_cross_d = np.einsum('kij,iab,j->kab', levi, position, separation)
with mol.with_rinv_origin(oxygen):
    inverse_r = mol.intor('int1e_rinv')


def oxygen_shielding(shift, guess):
    strength = shift / HARTREE
    mf = dft.RKS(mol, xc='pbe').density_fit()
    mf.grids.level = 1
    mf.conv_tol = 1e-8
    core = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    core = core + strength * d_dual @ d_dual.T
    mf.get_hcore = lambda *args: core
    mf.kernel(dm0=guess)
    assert mf.converged
    nocc = mol.nelectron // 2
    occ, vir = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
    e = mf.mo_energy
    gaps = e[nocc:, None] - e[None, :nocc]
    para = []
    for k in range(3):
        x_d = r_cross_d[k] @ d_orbitals
        # gauge phase of a nonlocal potential centred away from the origin
        gauge = strength * (x_d @ d_dual.T - d_dual @ x_d.T)
        magnetic = vir.T @ (rotation[k] - gauge) @ occ
        para.append(-2 * ALPHA2 * PPM * np.sum(
            (vir.T @ nuclear[k] @ occ) * magnetic / gaps))
    dm = mf.make_rdm1()
    dia = ALPHA2 * PPM * np.sum(dm * inverse_r) / 3
    weight = np.sum((d_dual.T @ vir)**2, axis=0)
    d_level = (weight @ e[nocc:] / weight.sum() - e[nocc - 1]) * HARTREE
    d_population = 2 * np.sum((d_dual.T @ occ)**2)
    gap = (e[nocc] - e[nocc - 1]) * HARTREE
    return dm, np.array(para), dia, d_level, d_population, gap


print('PBE Ca(OH)2, oxygen nucleus')
print(f'Ca-O: {ca_o:.2f} angstrom; O-H: {o_h:.2f} angstrom')
density, results = None, []
for shift in (0.0, 1.5, 3.0):
    density, para, dia, level, population, gap = oxygen_shielding(
        shift, density)
    results.append((para.mean(), para.mean() + dia, level, population))
    print(f'3d raised by {shift:.1f} eV: mean empty 3d above HOMO '
          f'{level:.3f} eV, lowest gap {gap:.3f} eV')
    print(f'  3d population {population:.4f}; paramagnetic '
          f'{para.mean():.2f} ppm; diamagnetic {dia:.2f} ppm; '
          f'total {para.mean()+dia:.2f} ppm')
    # Axial symmetry forbids a paramagnetic part for a field along the axis.
    assert abs(para[2]) < 1.0
results = np.array(results)
assert np.all(np.diff(results[:, 0]) > 0)
assert np.all(np.diff(results[:, 1]) > 0)
assert np.all(np.diff(results[:, 2]) > 0)
assert np.all(np.diff(results[:, 3]) < 0)
print(f'total shielding change for 3 eV: '
      f'{results[-1, 1]-results[0, 1]:.2f} ppm')
print('checks complete')
```

It prints:

```
MODEL OXYGEN SITE
true d-p separation: 9.00 eV
too low d-p separation: 8.00 eV
sigma coupling: -1.00 eV; pi coupling: 0.45 eV
inverse-cube radius: 30.0 1/angstrom^3
total coupling T: 1.6763 eV; lambda: -0.9654
lowest gap, true separation: 9.3021 eV
active energy, true: 9.6042 eV; low: 8.6741 eV
angular factor q: 0.11975
paramagnetic shielding, true separation: -160.63 ppm
same, denominator alone changed: -177.86 ppm
same, full effect of low d levels: -218.04 ppm
oxygen shielding error: -57.41 ppm
sensitivity exponent at true separation: 2.6344
sensitivity exponent at 2 eV separation: 0.7874
REGRESSION SLOPES, computed shielding against true shift
gap ratio k: 1.1250
fixed numerator, strength varies: -1.1250
fixed numerator, gap varies: -1.2656
weak mixing, coupling varies: -1.4236
weak mixing, gap varies: -1.6015
coupling scale range: 0.50 to 1.00
true series (ppm): -46.37 -65.32 -86.66 -109.96 -134.77 -160.63
low-d series (ppm): -65.15 -91.27 -120.33 -151.61 -184.41 -218.04
finite mixing, all gaps too small: -1.3383
only most deshielded compound wrong: -1.3729
only least deshielded compound wrong: -0.8897
constant shielding error: -1.0000
PBE Ca(OH)2, oxygen nucleus
Ca-O: 2.00 angstrom; O-H: 0.95 angstrom
3d raised by 0.0 eV: mean empty 3d above HOMO 7.442 eV, lowest gap 3.830 eV
  3d population 1.1127; paramagnetic -246.63 ppm; diamagnetic 522.62 ppm; total 275.99 ppm
3d raised by 1.5 eV: mean empty 3d above HOMO 8.188 eV, lowest gap 3.741 eV
  3d population 0.9354; paramagnetic -203.60 ppm; diamagnetic 522.81 ppm; total 319.21 ppm
3d raised by 3.0 eV: mean empty 3d above HOMO 9.041 eV, lowest gap 3.651 eV
  3d population 0.7779; paramagnetic -166.06 ppm; diamagnetic 522.96 ppm; total 356.90 ppm
total shielding change for 3 eV: 80.92 ppm
checks complete
```
